Surface amplification and sign reversal of via stress

1. Premises

A via that does not fit its hole stresses both itself and the substrate around it. We derive these stresses at the free surface, where transistors lie, and compare them with the stresses deep below it.

We use cylindrical coordinates (r, θ, z). The solid fills the half-space z ≥ 0, so z is the depth, and the via occupies r < a. Tensile stress is positive. The results hold under five premises.

(i) Via and substrate are isotropic and linearly elastic, with the same Young's modulus E and the same Poisson ratio ν, where 0 < ν < 1/2. The shear modulus is μ = E/[2(1+ν)]. Strains are small, the body is at rest, and there are no body forces.

(ii) The via carries a uniform misfit strain e: if cut free, it would exceed the size of its hole by the fraction e in every direction. For a thermal misfit with constant expansion coefficients, e = (α_via − α_sub)ΔT, where ΔT is the temperature measured from the stress-free state.

(iii) The interface r = a is bonded, so displacement and traction are continuous across it.

(iv) The plane z = 0 is free of traction, both over the via and beside it.

(v) There is a single via, of infinite length. At large depth the stress tends to that of an infinite cylinder in an unbounded solid, and the difference between the two fields has finite strain energy.

Let χ equal 1 in the via and 0 outside it. With u the displacement and ε_ij the total strain, Hooke's law applied to the elastic strain ε_ij − eχδ_ij reads

σ_ij = 2μ[ε_ij + ν ε_kk δ_ij/(1−2ν)] − E e χ δ_ij/(1−2ν),   (1)

where a repeated index is summed. The last term is constant within each region, so in each region the equilibrium condition ∂σ_ij/∂x_j = 0 becomes Navier's equation,

(1−2ν)∇²u + ∇(∇·u) = 0.   (2)

We define the stress scale

p = E e/(1−ν),   (3)

which has the sign of e. Because the problem is linear, we can build the solution from two parts: the field of the infinite cylinder, marked ∞, and a correction, marked c, that frees the surface of traction.

2. The deep field

For an infinite cylinder in an unbounded solid the strain does not depend on z, and it vanishes far from the axis. We therefore take u_z = 0 and a radial displacement u_r(r). This field has no curl, so ∇²u = ∇(∇·u), and (2) reduces to

d/dr [(1/r) d(r u_r)/dr] = 0.

The solutions are combinations of r and 1/r. Regularity on the axis, decay at infinity and continuity at r = a leave one constant A:

u_r = A r for r < a,   u_r = A a²/r for r > a.

Inside, ε_r = ε_θ = A, and (1) gives σ_r = σ_θ = (2μA − Ee)/(1−2ν). Outside, ε_r = −ε_θ = −Aa²/r² and the dilatation is zero, so σ_r = −σ_θ = −2μAa²/r² and σ_z = 0. Continuity of σ_r at r = a requires

2μA − Ee = −(1−2ν) 2μA,

so that 2μA = Ee/[2(1−ν)] = p/2. The axial stress in the via follows from (1) with ε_z = 0:

σ_z = (4μνA − Ee)/(1−2ν) = [νp − (1−ν)p]/(1−2ν) = −p.

The shear stresses vanish, and the deep field is

σ_r^∞ = σ_θ^∞ = −p/2,   σ_z^∞ = −p   (r < a),   (4a)

σ_r^∞ = −σ_θ^∞ = −p a²/(2r²),   σ_z^∞ = 0   (r > a).   (4b)

On the plane z = 0 this field violates premise (iv) through the axial stress −p on the end of the via. The correction must cancel it:

σ_z^c = pχ,   σ_rz^c = 0   at z = 0.   (5)

The deep field already accounts for the misfit, and the moduli are uniform. The correction is therefore the field of a homogeneous half-space, without misfit, under a uniform normal traction on a disc of radius a.

3. The correction

Let φ(r, z) be a harmonic function, and let subscripts on φ denote partial derivatives. Consider the displacement

2μ u_r^c = (1−2ν)φ_r + z φ_rz,

2μ u_z^c = −2(1−ν)φ_z + z φ_zz.   (6)

Laplace's equation, φ_rr + φ_r/r = −φ_zz, gives its divergence as

2μ ∇·u^c = −2(1−2ν)φ_zz.   (7)

For any harmonic f we have ∇²(zf) = 2∂f/∂z. Applied to the Cartesian components of (6), this gives 2μ∇²u^c = 2∇φ_zz. The two terms of (2) then cancel, so (6) is an equilibrium field for every harmonic φ.

By (1) without the misfit term, and by (7), the stress is σ_ij^c = 2με_ij^c − 2νφ_zz δ_ij. The strains are ε_r = ∂u_r/∂r, ε_θ = u_r/r, ε_z = ∂u_z/∂z and ε_rz = (∂u_r/∂z + ∂u_z/∂r)/2. Inserting (6), we obtain

σ_r^c = (1−2ν)φ_rr − 2νφ_zz + z φ_rrz,   (8a)

σ_θ^c = (1−2ν)φ_r/r − 2νφ_zz + z φ_rz/r,   (8b)

σ_z^c = −φ_zz + z φ_zzz,   (8c)

σ_rz^c = z φ_rzz.   (8d)

Conditions (5) are met if φ_zz = −pχ at z = 0 and the terms with a factor z vanish there. We now show that both requirements hold for

φ = (p/2π) ∬ ln[(z + R)/a] dS.   (9)

The integral runs over the disc r < a in the surface, and R is the distance from the element dS to the field point.

The first z derivative of the logarithm is 1/R, and the second is −z/R³. If s is the horizontal distance from the element, so that R² = s² + z², then s ∂/∂s of the logarithm is 1 − z/R. Its horizontal Laplacian is therefore +z/R³. The two contributions cancel, so φ is harmonic for z > 0. Moreover,

φ_zz = −(p/2π) ∬ (z/R³) dS = −pΩ/(2π),   (10)

where Ω is the solid angle that the disc subtends at the field point.

For r > a the distance R stays positive as z → 0, so Ω is smooth up to the surface and vanishes there. For r < a, Ω equals 2π minus the solid angle of the rest of the plane, and that angle is smooth and vanishes at the surface for the same reason. Hence φ_zz = −pχ at z = 0. Integrating φ_zz twice along z from a fixed depth shows that φ shares this smoothness. The terms with a factor z therefore vanish at every surface point off the rim r = a, and (5) is satisfied.

The correction is smooth for z > 0, so it preserves the continuity required by (iii). Each term in (8) is the disc integral of a function bounded by a constant times 1/R². The correction thus decays as the inverse square of the distance from the disc and grows no faster than a logarithm at the rim, so its strain energy is finite. By Kirchhoff's uniqueness theorem, the sum of (4) and (8) is the stress that the premises determine.

4. Stresses at the surface

At z = 0 the distance R equals s, and (9) becomes the two-dimensional logarithmic potential of a uniform disc. Its horizontal Laplacian is pχ. Gauss's theorem on a circle of radius r equates 2πrφ_r to p times the area of the disc enclosed, so

φ_r = p r/2 for r < a,   φ_r = p a²/(2r) for r > a.   (11)

Inside, φ_rr = φ_r/r = p/2 and φ_zz = −p. Outside, φ_rr = −φ_r/r = −pa²/(2r²) and φ_zz = 0. Equations (8a) and (8b) give at the surface

σ_r^c = σ_θ^c = (1−2ν)p/2 + 2νp = (1+2ν)p/2   (r < a),   (12a)

σ_r^c = −σ_θ^c = −(1−2ν) p a²/(2r²)   (r > a).   (12b)

Outside the via we add (12b) to (4b). The coefficients combine as 1/2 + (1−2ν)/2 = 1−ν, and (1−ν)p = Ee, so

σ_r = −σ_θ = −E e a²/r²   (z = 0, r > a).   (13)

This is the surface amplification. At the same radius, both in-plane stresses are 2(1−ν) times their deep values, a factor between 1 and 2. For given E and e, the surface stress outside the via does not depend on ν.

Inside the via we add (12a) to (4a). The coefficients combine as −1/2 + (1+2ν)/2 = ν, so

σ_r = σ_θ = +ν E e/(1−ν)   (z = 0, r < a).   (14)

This is the sign reversal. The in-plane stress on the end of the via is uniform and equals −2ν times the deep value. An oversized via (e > 0) is compressed at depth and under biaxial tension at the surface. For an undersized via the signs are opposite.

Both results follow from one change in the displacement. Expression (11) coincides with 2μu_r^∞ of Section 2, so by (6) the correction adds (1−2ν)u_r^∞ at the surface. The total radial displacement there is 2(1−ν)u_r^∞, that is,

u_r = (1+ν) e r for r < a,   u_r = (1+ν) e a²/r for r > a.   (15)

Outside, the dilatation remains zero, and the stress grows in proportion to the displacement. Inside, the in-plane strain (1+ν)e overshoots the misfit e by the elastic strain νe. Since σ_z = 0 at the surface, this elastic strain is multiplied by the biaxial modulus E/(1−ν), which reproduces (14).

5. Depth of the reversal

On the axis the disc subtends Ω = 2π(1−t), where t = z/√(a² + z²) runs from 0 at the surface to 1 at infinite depth. From (10),

φ_zz = −p(1−t),   z φ_zzz = p t(1−t²).

Axial symmetry and Laplace's equation give φ_rr = φ_r/r = −φ_zz/2 on the axis. Equation (8a) then becomes σ_r^c = −(1+2ν)φ_zz/2 − zφ_zzz/2. Adding (4a) to this and to (8c), we find

σ_r = σ_θ = p[ν − (1+ν)t + t³/2],   σ_z = −p t³   (r = 0).   (16)

The bracket equals ν at t = 0 and −1/2 at t = 1, and it is convex in between, so it has a single zero t₀ in this interval. To find it, set w = √[2(1+ν)/3] and t = 2w sin γ. The identity sin 3γ = 3 sin γ − 4 sin³γ turns the cubic into sin 3γ = ν/w³. The smallest positive root and the corresponding depth are

t₀ = 2w sin[(1/3) arcsin(ν/w³)],   z₀ = a t₀/√(1 − t₀²).   (17)

On the axis, the in-plane stress has the reversed sign for z < z₀. The ratio z₀/a is fixed by ν and is independent of E and e.

6. The rim

At r = a, the surface value of σ_r is νp on the inner side and −(1−ν)p on the outer side, whereas bonding requires σ_r to be continuous across the interface. To reconcile these statements, put r − a = ρ cos ψ and z = ρ sin ψ, and let ρ/a → 0. The angle ψ is 0 on the substrate surface, π/2 on the interface and π on the end of the via.

In this limit the disc is seen as a half-plane, which subtends Ω = 2ψ. Hence φ_zz → −pψ/π and, since ∂ψ/∂z = (cos ψ)/ρ, we have zφ_zzz → −(p/π) sin ψ cos ψ. The integrand of φ_r is bounded by a constant times 1/R, so φ_r is continuous at the rim and φ_r/r → p/2 by (11). The derivative φ_rz grows at most logarithmically, so zφ_rz → 0.

Eliminating φ_rr from (8a) by Laplace's equation gives

σ_r^c = −φ_zz − zφ_zzz − (1−2ν)φ_r/r − zφ_rz/r.

We insert the limits and add the deep value −p/2:

σ_r → p[−(1−ν) + (ψ + sin ψ cos ψ)/π].   (18)

This function is continuous at the interface ψ = π/2, and it reproduces (13) at ψ = 0 and (14) at ψ = π. The step along the surface arises because the limiting stress at the rim depends on the direction of approach.

7. Transistors beside a tungsten via

Treat a transistor channel as a point of the surface at radius r > a, directed at an angle β to the radius. By (13), the normal stress along the channel is

σ_ch = σ_r cos²β + σ_θ sin²β = −E e (a²/r²) cos 2β.   (19)

Define the keep-out radius r_k as the distance beyond which |σ_ch| is below a tolerance σ_tol for every orientation. For σ_tol < E|e|,

r_k = a √(E|e|/σ_tol).   (20)

If also σ_tol < |p|/2, the same criterion applied to the deep field (4b) gives a radius outside the via that is smaller by the factor √[2(1−ν)].

For a numerical illustration, model a tungsten via in silicon with the assumed common moduli E = 150 GPa and ν = 0.3, and an assumed expansion difference α_via − α_sub = 2 × 10⁻⁶ K⁻¹. The results are those of this model. The via has radius a = 250 nm, and the structure is cooled by 400 K from its stress-free state. The via is then undersized, with e = −8.0 × 10⁻⁴, Ee = −120 MPa and p = −171 MPa.

At depth, (4a) puts the via under an in-plane tension of 85.7 MPa. At the surface, (14) gives the compressive stress −51.4 MPa. By (17), the sign on the axis changes at z₀ = 0.243 a, or 60.7 nm below the surface.

A transistor at r = 500 nm with a radial channel carries σ_ch = +30 MPa, and one with a tangential channel carries −30 MPa. The deep radial stress at the same distance is +21.4 MPa, so the free surface amplifies the stress by a factor of 1.40. For a tolerance of 10 MPa, (20) gives a keep-out radius of 866 nm, against 732 nm from the deep field.